# Metric–curvature inequalities and the Chern bound on localisation

The cell-periodic part of a Bloch state changes as the wave vector moves through the Brillouin zone. Two quantities describe this change, the quantum metric and the Berry curvature, and they are the real and imaginary parts of one positive semidefinite matrix. From that fact we derive a lower bound on the spatial spread of the electrons in a band, set by the band's Chern number and the area of the unit cell. We then evaluate the bound for a model of twisted bilayer graphene.

## 1. Premises and conventions

1. Independent electrons move in an infinite two-dimensional crystal. The unit cell has area $A_{\rm cell}$, and the Brillouin zone (BZ) has area $A_{\rm BZ}=(2\pi)^2/A_{\rm cell}$.
2. We consider one band, with Bloch states $\psi_{\mathbf k}(\mathbf r)=e^{i\mathbf k\cdot\mathbf r}u_{\mathbf k}(\mathbf r)$. The function $u_{\mathbf k}$ has the period of the lattice and may have several components, such as layer and sublattice. Brackets denote an integral over one cell and a sum over components, and $\langle u_{\mathbf k}|u_{\mathbf k}\rangle=1$.
3. The projector $P_{\mathbf k}=|u_{\mathbf k}\rangle\langle u_{\mathbf k}|$ is a smooth function of $\mathbf k$ throughout the zone.
4. For each reciprocal lattice vector $\mathbf G$, the states $\psi_{\mathbf k+\mathbf G}$ and $\psi_{\mathbf k}$ agree up to a phase.

The indexes $\mu,\nu=1,2$ label Cartesian axes, and $\partial_\mu=\partial/\partial k_\mu$. We drop the label $\mathbf k$ where no confusion arises. A choice of the phase of $u$ at each $\mathbf k$ is called a gauge. The Berry connection, Berry curvature and Chern number are defined by

$$\mathcal A_\mu=i\langle u|\partial_\mu u\rangle,\qquad \Omega_{12}=\partial_1\mathcal A_2-\partial_2\mathcal A_1,\qquad C=\frac1{2\pi}\int_{\rm BZ}\Omega_{12}\,d^2k. \tag{1}$$

Differentiating $\langle u|u\rangle=1$ shows that $\mathcal A_\mu$ is real. Under premises 3 and 4, Chern's theorem makes $C$ an integer.

## 2. The quantum geometric tensor

Split the derivative of $u$ into a part along $u$ and a part orthogonal to it:

$$|\partial_\mu u\rangle=-i\mathcal A_\mu|u\rangle+|\chi_\mu\rangle,\qquad |\chi_\mu\rangle=(1-P)|\partial_\mu u\rangle. \tag{2}$$

The first part changes the phase of the state, and the second changes the state itself. The quantum geometric tensor is the $2\times2$ matrix of overlaps of the orthogonal parts:

$$Q_{\mu\nu}=\langle\chi_\mu|\chi_\nu\rangle. \tag{3}$$

Under a gauge change $u\to e^{i\varphi(\mathbf k)}u$, the derivative gains a term along $u$, which $1-P$ removes. Hence $\chi_\mu\to e^{i\varphi}\chi_\mu$, and $Q$ is gauge invariant. It is also periodic in $\mathbf k$, because by premise 4 a shift by $\mathbf G$ multiplies $u$ by a phase and by the $\mathbf k$-independent unitary factor $e^{-i\mathbf G\cdot\mathbf r}$. Its entries have the dimension of an area.

**Real part.** Since $Q$ is Hermitian, $g_{\mu\nu}=\operatorname{Re}Q_{\mu\nu}$ is symmetric. To first order, the part of $u_{\mathbf k+d\mathbf k}$ orthogonal to $u_{\mathbf k}$ is $\sum_\mu\chi_\mu\,dk_\mu$. Its squared norm is the loss of overlap between the two states:

$$1-|\langle u_{\mathbf k}|u_{\mathbf k+d\mathbf k}\rangle|^2=\sum_{\mu\nu}g_{\mu\nu}\,dk_\mu dk_\nu+O(dk^3).$$

Thus $g$ measures the squared distance between neighbouring states. It is the quantum metric.

**Imaginary part.** Insert the connection into the curvature in (1). The mixed second derivatives cancel, leaving

$$\Omega_{12}=i\langle\partial_1u|\partial_2u\rangle-i\langle\partial_2u|\partial_1u\rangle=-2\operatorname{Im}\langle\partial_1u|\partial_2u\rangle.$$

By (2), $\langle\partial_1u|\partial_2u\rangle=\mathcal A_1\mathcal A_2+Q_{12}$, and the product $\mathcal A_1\mathcal A_2$ is real. Therefore $\Omega_{12}=-2\operatorname{Im}Q_{12}$, and

$$Q=\begin{pmatrix}g_{11}&g_{12}-\tfrac i2\Omega_{12}\\ g_{12}+\tfrac i2\Omega_{12}&g_{22}\end{pmatrix}. \tag{4}$$

## 3. The inequalities at each wave vector

For any complex numbers $c_1,c_2$, definition (3) gives

$$\sum_{\mu\nu}c_\mu^*Q_{\mu\nu}c_\nu=\|c_1\chi_1+c_2\chi_2\|^2\ge0. \tag{5}$$

Both eigenvalues of $Q$ are therefore non-negative, and so is their product. From (4),

$$\det Q=g_{11}g_{22}-g_{12}^2-\tfrac14\Omega_{12}^2=\det g-\tfrac14\Omega_{12}^2\ge0,$$

which gives $2\sqrt{\det g}\ge|\Omega_{12}|$.

Taking real $c_\mu$ in (5) shows that the eigenvalues $\lambda_1,\lambda_2$ of $g$ are non-negative too. Then

$$\operatorname{tr}g-2\sqrt{\det g}=\lambda_1+\lambda_2-2\sqrt{\lambda_1\lambda_2}=\left(\sqrt{\lambda_1}-\sqrt{\lambda_2}\right)^2\ge0.$$

Together these are the **metric–curvature inequalities**:

$$\boxed{\operatorname{tr}g\ \ge\ 2\sqrt{\det g}\ \ge\ |\Omega_{12}|} \tag{6}$$

The first is an equality when $\lambda_1=\lambda_2$, that is, when the metric is isotropic. The second is an equality when $\det Q=0$, that is, when $\chi_1$ and $\chi_2$ are linearly dependent.

The choice $(c_1,c_2)=(1,\pm i)$ in (5) gives the distance between the two ends of the chain:

$$\|\chi_1\pm i\chi_2\|^2=\operatorname{tr}g\pm i(Q_{12}-Q_{21})=\operatorname{tr}g\pm\Omega_{12}. \tag{7}$$

Both inequalities in (6) thus become equalities if and only if $\chi_1+i\chi_2$ or $\chi_1-i\chi_2$ vanishes.

## 4. The quantum volume

The quantum volume $V_Q$ is the area of the zone measured with the metric $g$, a pure number. Integrate the second inequality of (6), and use the fact that the integral of a modulus is at least the modulus of the integral:

$$V_Q=\int_{\rm BZ}\sqrt{\det g}\,d^2k\ \ge\ \frac12\int_{\rm BZ}|\Omega_{12}|\,d^2k\ \ge\ \frac12\left|\int_{\rm BZ}\Omega_{12}\,d^2k\right|.$$

By (1) the last integral equals $2\pi C$, so

$$\boxed{V_Q\ge\pi|C|} \tag{8}$$

Equality requires that $\det Q=0$ throughout the zone and that $\Omega_{12}$ does not change sign.

## 5. From the metric to a spread in real space

Write a wave function as a superposition of Bloch waves, with $f_{\mathbf k}$ cell-periodic and $e^{i\mathbf k\cdot\mathbf r}f_{\mathbf k}$ periodic in $\mathbf k$. Parseval's theorem gives its norm:

$$f(\mathbf r)=\int_{\rm BZ}\frac{d^2k}{A_{\rm BZ}}\,e^{i\mathbf k\cdot\mathbf r}f_{\mathbf k}(\mathbf r),\qquad \int|f|^2\,d^2r=\int_{\rm BZ}\frac{d^2k}{A_{\rm BZ}}\,\langle f_{\mathbf k}|f_{\mathbf k}\rangle. \tag{9}$$

Now use $r_\mu e^{i\mathbf k\cdot\mathbf r}=-i\partial_\mu e^{i\mathbf k\cdot\mathbf r}$ and integrate by parts. The boundary terms cancel by periodicity, so multiplication by $r_\mu$ acts on $f_{\mathbf k}$ as $i\partial_\mu$.

### The Wannier function

The Wannier function $W$ of the band is the superposition (9) with $f_{\mathbf k}=u_{\mathbf k}$, in a gauge that makes $\psi_{\mathbf k}$ periodic in $\mathbf k$. Suppose it has a centre $\bar{\mathbf r}$ and a finite variance. By (2), the function $(r_\mu-\bar r_\mu)W$ corresponds to

$$(i\partial_\mu-\bar r_\mu)u=(\mathcal A_\mu-\bar r_\mu)u+i\chi_\mu.$$

The two terms on the right are orthogonal, so their squared norms add. Summing over $\mu$ and using (9) gives

$$\int|\mathbf r-\bar{\mathbf r}|^2|W|^2\,d^2r=\Omega_I+\int_{\rm BZ}\frac{d^2k}{A_{\rm BZ}}\sum_\mu(\mathcal A_\mu-\bar r_\mu)^2,$$

where

$$\Omega_I=\frac{A_{\rm cell}}{(2\pi)^2}\int_{\rm BZ}\operatorname{tr}g\,d^2k. \tag{10}$$

The area $\Omega_I$ is the **invariant Wannier spread**. No gauge change alters it, whereas the remaining, non-negative term depends on the gauge.

If the gauge is smooth as well as periodic, then $\mathcal A_\mu$ is smooth and periodic, and Stokes' theorem applied to (1) gives $C=0$. A band with $C\ne0$ therefore has no such gauge. By the localisation dichotomy theorem for gapped two-dimensional bands, its Wannier variance is infinite in every gauge. The integral (10) stays finite by premise 3, and we next give it a meaning that holds for any $C$.

### The density matrix

The density matrix of the filled band is the kernel of the projector $\Pi$ onto the band:

$$\Pi(\mathbf r,\mathbf r')=\int_{\rm BZ}\frac{d^2k}{A_{\rm BZ}}\,\psi_{\mathbf k}(\mathbf r)\psi_{\mathbf k}^\dagger(\mathbf r').$$

For a lattice-periodic operator $O$ that acts on $f_{\mathbf k}$ as $O_{\mathbf k}$, Parseval's theorem reads

$$\int_{\rm cell}d^2r\int d^2r'\,|O(\mathbf r,\mathbf r')|^2=\int_{\rm BZ}\frac{d^2k}{A_{\rm BZ}}\operatorname{Tr}\left(O_{\mathbf k}^\dagger O_{\mathbf k}\right).$$

Here the squared modulus is summed over components, and $\operatorname{Tr}$ is the trace over cell-periodic functions.

For $O=\Pi$ we have $O_{\mathbf k}=P_{\mathbf k}$, and the right side is 1. So $|\Pi(\mathbf r,\mathbf r')|^2$ is a normalised distribution of pairs of points.

Next take the commutator $O=[r_\mu,\Pi]$. Its kernel is $(r_\mu-r'_\mu)\Pi(\mathbf r,\mathbf r')$, and it acts on $f_{\mathbf k}$ as $i\partial_\mu P$. From (2), $\partial_\mu P=|\chi_\mu\rangle\langle u|+|u\rangle\langle\chi_\mu|$, so $\operatorname{Tr}[(\partial_\mu P)^2]=2g_{\mu\mu}$. Summing over $\mu$ gives

$$\int_{\rm cell}d^2r\int d^2r'\,|\mathbf r-\mathbf r'|^2\,|\Pi(\mathbf r,\mathbf r')|^2=2\Omega_I. \tag{11}$$

Thus $\sqrt{2\Omega_I}$ is the root-mean-square range of the density matrix.

## 6. The Chern bound on localisation

Choose $s=\pm1$ so that $sC=|C|$. Equation (7) gives $\operatorname{tr}g=s\Omega_{12}+\|\chi_1-is\chi_2\|^2$. Insert this in (10) and use (1):

$$\Omega_I=\frac{A_{\rm cell}|C|}{2\pi}+\int_{\rm BZ}\frac{d^2k}{A_{\rm BZ}}\,\|\chi_1-is\chi_2\|^2.$$

The last term is non-negative, so under premises 1 to 4

$$\boxed{\Omega_I\ge\frac{A_{\rm cell}|C|}{2\pi}} \tag{12}$$

Equality holds if and only if $\chi_1=is\chi_2$ throughout the zone. By (11), the range of the density matrix is at least $\sqrt{A_{\rm cell}|C|/\pi}$. No change of the periodic potential that preserves the premises, the cell area and $C$ can bring it below this length.

## 7. Illustration: chiral twisted bilayer graphene

### The model

Two graphene layers with lattice constant $a_{\rm g}$ and Dirac velocity $v$ are twisted by an angle $\theta$. Their Dirac points are then separated by $k_\theta=(8\pi/3a_{\rm g})\sin(\theta/2)$. We take the continuum model for one spin and one valley in the chiral limit: tunnelling between like sublattices is set to zero, and tunnelling between unlike sublattices has amplitude $w$. In blocks of sublattices A and B the Hamiltonian is

$$H=\hbar vk_\theta\begin{pmatrix}0&D^\dagger\\ D&0\end{pmatrix}.$$

Write wave vectors as complex numbers in units of $k_\theta$, with $\kappa=(k_1+ik_2)/k_\theta$. Set $\omega=e^{2\pi i/3}$, $q_j=-i\omega^j$ and $\alpha=w/(\hbar vk_\theta)$. The operator $D$ acts on the plane-wave amplitudes $\phi_\pm$ of the two layers as

$$(D\phi)_\pm(p)=p\,\phi_\pm(p)+\alpha\sum_{j=0}^{2}\omega^j\phi_\mp(p\pm q_j). \tag{13}$$

The reciprocal vectors of the moiré superlattice are $b_1=q_1-q_0$ and $b_2=q_2-q_0$. In the upper layer ($+$), $p=\kappa+q_0+mb_1+nb_2$ with integers $m,n$. In the lower layer, $2q_0$ replaces $q_0$. The amplitudes labelled by $m,n$ are the Fourier coefficients of $u_{\mathbf k}$. The vectors $b_1,b_2$ span $A_{\rm BZ}=\tfrac{3\sqrt3}{2}k_\theta^2$, so the moiré period is $L=4\pi/(3k_\theta)$ and $A_{\rm cell}=\tfrac{\sqrt3}{2}L^2$.

At a magic value of $\alpha$, the equation $D(\mathbf k)u_{\mathbf k}=0$ has a solution at every $\mathbf k$. This is a flat band at zero energy on sublattice A, and it is the band we study. We take as a premise, checked below at the sample points, that the solution is unique up to a factor. It is then a non-degenerate eigenvector of $D^\dagger D$, and its projector is smooth.

### The flat band reaches the bounds

By (13), $D(\mathbf k)=D(0)+\kappa$, and $(\partial_1+i\partial_2)\kappa=0$. Applying $\partial_1+i\partial_2$ to $Du=0$ therefore gives

$$D\,(\partial_1+i\partial_2)u=0.$$

By uniqueness, $(\partial_1+i\partial_2)u$ is a multiple of $u$, so $\chi_1+i\chi_2=0$. Equations (6) and (7) then give

$$\operatorname{tr}g=2\sqrt{\det g}=-\Omega_{12}.$$

The curvature does not change sign, and both (8) and (12) hold as equalities.

### Numbers

Keep $m,n=-2,\dots,3$, which makes $D$ a $72\times72$ matrix, and take $u_{\mathbf k}$ as the lowest eigenvector of $D^\dagger D$. At $\kappa=0$ the lowest eigenvalue has a minimum at $\alpha$ = 0.5857, the magic value used here.

Assume the model parameters $a_{\rm g}$ = 0.25 nm, $\hbar v$ = 0.6 eV nm and $w$ = 110 meV. All lengths below belong to this model. The twist angle is 1.07°, the moiré period is 13.4 nm, and the cell area is 155 nm².

We evaluate (3) with the finite difference

$$\chi_\mu\approx\frac1\delta\left(\frac{u_{\mathbf k+\delta\mathbf e_\mu}}{\langle u_{\mathbf k}|u_{\mathbf k+\delta\mathbf e_\mu}\rangle}-u_{\mathbf k}\right),$$

where $\mathbf e_\mu$ is a unit vector and $\delta/k_\theta$ = 0.0001. Dividing by the overlap removes the arbitrary phase of the displaced eigenvector.

Zone averages are taken on the $4\times4$ mesh generated by $b_1/4$ and $b_2/4$. The substitutions $\phi_\pm(p)\to\phi_\pm(p/\omega)$ and $\phi_\pm(p)\to\pm\phi_\mp(-p)$ map zero modes of (13) to zero modes at $\omega\kappa$ and $-\kappa$. The three quantities in (6) therefore have sixfold rotational symmetry, and the 16 mesh points fall into four classes.

| $\kappa$ | Points in class | $\operatorname{tr}g$ (nm²) | $2\sqrt{\det g}$ (nm²) | $-\Omega_{12}$ (nm²) |
|---|---|---|---|---|
| $0$ | 1 | 52.8 | 52.8 | 52.8 |
| $b_1/4$ | 6 | 30.3 | 30.3 | 30.3 |
| $(b_1+b_2)/4$ | 6 | 17.7 | 17.7 | 17.7 |
| $b_1/2$ | 3 | 18.0 | 18.0 | 18.0 |

At all four points the smallest singular value of $D$ is below 0.001, and the least value of the next one is 0.55, in line with the premise of a single zero mode. The geometry varies across the zone, yet the three columns agree at each point.

The weighted mesh sums give $C$ = -1.00, which identifies the integer as $-1$, and $V_Q$ = 3.14, to be compared with the bound $\pi$ in (8). They give $\Omega_I$ = 24.7 nm², and the bound (12) is $A_{\rm cell}/2\pi$ = 24.7 nm². Both sums agree with their bounds to within one percent.

The density matrix of the filled flat band thus has a root-mean-square range of $\sqrt{A_{\rm cell}/\pi}$ = 7.03 nm, or 0.53 moiré periods. This is the smallest range that a band with $|C|=1$ can have in a cell of this area.